\section{Inferring switching parameters from a circuit-limited poling pulse}

A plate of MgO-doped lithium niobate is to be poled into a grating in which half of the area is reversed. A source drives the reversal through a series resistor. From plateau currents, delivered charges and reversed fractions we infer the coercive field, the spontaneous polarisation and the speed of the domain kinetics. All readings and their errors below are made for the exercise and rounded as data are. The inferred parameters therefore describe a model plate, not the material.

\subsection*{Model and conventions}

The plate has thickness $d$, grating area $A$ and capacitance $C$. It starts uncharged and in a single domain, with its polarisation $P_s$ normal to the faces. A positive voltage $V_p$ across the plate favours reversal, and $D$ is the reversed fraction of $A$. The duty cycle is this fraction. Five premises define the model:
\begin{itemize}
\item Both domain orientations have the same dielectric response, so $C$ is constant.
\item The plate does not leak, and all charge that compensates the reversed domains passes through the circuit.
\item The resistance $R$ comprises everything in series with the ferroelectric.
\item No reversal, forward or backward, occurs for $0\le V_p\le V_c$, where $V_c=E_c d$.
\item Above $V_c$ the reversal rate is $dD/dt=m(V_p-V_c)$, with constant $m$ over the range of $D$ used.
\end{itemize}

Reversal changes the polarisation by $2P_s$. The charge that has passed through the circuit is therefore
\begin{equation}
q = C V_p + 2P_sAD, \qquad \frac{dq}{dt}=\frac{V-V_p}{R}.
\label{eq:charge}
\end{equation}
With the kinetic resistance $R_k=1/(2P_sAm)$, the switching current is $(V_p-V_c)/R_k$. On a plateau $V_p$ is constant, and the two currents are equal:
\begin{equation}
\frac{V-V_p}{R}=\frac{V_p-V_c}{R_k}
\quad\Longrightarrow\quad
I=\frac{V-V_c}{R+R_k}.
\label{eq:plateau}
\end{equation}
Reversing the fraction $D$ at this current takes
\begin{equation}
t_D=\frac{2P_sAD}{I}
=\underbrace{\frac{2P_sAD\,R}{V-V_c}}_{t_R}
+\underbrace{\frac{D}{m(V-V_c)}}_{t_k}.
\label{eq:time}
\end{equation}
The first term is the circuit time. The second is the time the reversal would take with the full source voltage on the plate. For $R_k\to0$ the plate clamps at $V_c$ and the circuit time alone remains.

The plateau is preceded by a transient. Charging an initially uncharged plate to $V_c$ takes
\begin{equation}
t_0=RC\int_0^{V_c}\frac{dV_p}{V-V_p}=RC\ln\frac{V}{V-V_c}.
\label{eq:dead}
\end{equation}
Thereafter $x=V_p-V_c$ obeys $C\,dx/dt=(V-V_c-x)/R-x/R_k$ with $x=0$ at the start, so that
\begin{equation}
x=I R_k\left(1-e^{-t/\tau}\right),\qquad
\tau=\frac{C R R_k}{R+R_k}.
\label{eq:transient}
\end{equation}
Integrating $x/R_k$ gives the switched charge $I[t-\tau(1-e^{-t/\tau})]$. The transient thus delays the reversal by $t_0$ and by at most a further $\tau$.

\subsection*{Data}

The plate has $d=0.500\pm0.002$ mm, $A=1.00\pm0.01$ cm$^2$ and $C=0.055$ nF. The series resistance, measured separately, is $R=0.950\pm0.005$ M$\Omega$. Errors are standard errors, independent of one another. The plateau currents are

\begin{center}
\begin{tabular}{lccccc}
$V$ (kV) & 2.6 & 2.8 & 3.0 & 3.2 & 3.4\\
$I$ (mA) & 0.304 & 0.503 & 0.695 & 0.881 & 1.079
\end{tabular}
\end{center}

Each current has the error $\sigma_I=0.004$ mA, and the source voltages are taken as free of error. In a second series the pulse is stopped at different charges. The net charge $Q$ is read after the source has returned to zero and the current has ceased, and $D$ is obtained from an image of the domains:

\begin{center}
\begin{tabular}{lcccc}
$Q$ ($\mu$C) & 45 & 60 & 75 & 90\\
$D$ & 0.29 & 0.40 & 0.50 & 0.59
\end{tabular}
\end{center}

Each $D$ has the error $\sigma_D=0.01$. The charge integrator has an unknown common gain $1+\epsilon$, where $\epsilon$ has mean zero and standard deviation $u_Q=0.005$. Its other errors are set to zero.

\textbf{Problem.} Find $E_c$, $P_s$, $R_k$ and $m$ with their errors. Then find the charge and the plateau time that give $D=1/2$ at $V=3.0$ kV, and the error of the duty cycle in each mode of control.

\subsection*{Threshold and resistance from the currents}

Equation~\eqref{eq:plateau} is a straight line $I=g(V-V_c)$ with $g=1/(R+R_k)$. Let bars denote means over the $n=5$ readings and let $S=\sum_i(V_i-\bar V)^2$. Least squares with equal weights gives
\begin{equation}
g=\frac{1}{S}\sum_i (V_i-\bar V)(I_i-\bar I),\qquad
V_c=\bar V-\frac{\bar I}{g}.
\label{eq:fit}
\end{equation}
The result is $R+R_k=1.04$ M$\Omega$ and $V_c=2.28$ kV. The sum of squared residuals divided by $\sigma_I^2$ is 2.8, which does not exceed its expected value of 3, the number of readings less the two fitted parameters.

For the errors, note that $\bar I$ and $g$ are uncorrelated, because $\sum_i(V_i-\bar V)=0$. Their variances are $\sigma_I^2/n$ and $\sigma_I^2/S$. To first order
\begin{equation}
\delta V_c=-\frac{\delta\bar I}{g}+\frac{\bar I}{g^2}\,\delta g .
\end{equation}
Inserting $\bar I/g=\bar V-V_c$ yields
\begin{equation}
\sigma_{V_c}=\frac{\sigma_I}{g}
\sqrt{\frac1n+\frac{(\bar V-V_c)^2}{S}},\qquad
\sigma_{R+R_k}=\frac{\sigma_I}{g^2\sqrt S}.
\label{eq:verr}
\end{equation}
The second term under the root is the cost of extrapolating to zero current. Here $\sigma_{V_c}=5.1$ V. Dividing by the thickness and adding relative errors in quadrature gives
\begin{equation}
E_c=4.56\pm0.021\ \text{kV/mm}.
\end{equation}

Subtracting the separately measured resistance gives
\begin{equation}
R_k=(R+R_k)-R=0.0873\pm0.0084\ \text{M}\Omega,
\end{equation}
where the two absolute errors combine in quadrature. The kinetic term exceeds five standard errors, although it supplies only 8.4 percent of the total resistance. Its interpretation rests on the premise about $R$: an overlooked contact resistance would add to $R_k$ in the same way.

A single current reading would not have sufficed to find $V_c$. The difference $V-IR$ is the plate voltage $V_p$, which exceeds $V_c$ by $IR_k$. At 3.0 kV this bias is 60 V, more than five times $\sigma_{V_c}$.

\subsection*{Polarisation from the charges}

When $V_p$ has returned to zero, the capacitive term in \eqref{eq:charge} vanishes and the true net charge is $2P_sAD$. The readings therefore follow $D=sQ$, with
\begin{equation}
s=\frac{\sum_i Q_iD_i}{\sum_i Q_i^2},\qquad
\sigma_s=\frac{\sigma_D}{\sqrt{\sum_i Q_i^2}},\qquad
P_s=\frac{1}{2As(1+\epsilon)}.
\label{eq:slope}
\end{equation}
The estimate of $P_s$ takes $\epsilon=0$. Its first-order error is
\begin{equation}
\left(\frac{\sigma_{P_s}}{P_s}\right)^2=
\left(\frac{\sigma_s}{s}\right)^2+\left(\frac{\sigma_A}{A}\right)^2+u_Q^2 ,
\end{equation}
and the result is $P_s=0.758\pm0.012$ C/m$^2$.

The kinetic coefficient follows without the area, since $2P_sA=1/[s(1+\epsilon)]$:
\begin{equation}
m=\frac{s(1+\epsilon)}{R_k},\qquad
\left(\frac{\sigma_m}{m}\right)^2=
\left(\frac{\sigma_s}{s}\right)^2+u_Q^2+\left(\frac{\sigma_{R_k}}{R_k}\right)^2 .
\end{equation}
With $\epsilon=0$ this gives $m=75.5\pm7.4$ kV$^{-1}$\,s$^{-1}$. The error of $R_k$ is the largest of the three contributions.

\subsection*{Setting the duty cycle}

\textbf{By charge.} Half reversal requires the net reading
\begin{equation}
Q_{1/2}=\frac{1}{2s}=75.8\ \mu\text{C}.
\end{equation}
If the same integrator is used, neither its gain nor the area enters. The resulting error of the duty cycle is $\sigma_{D,Q}=Q_{1/2}\sigma_s=0.0054$.

The integrator reading during the pulse also contains $CV_p$. After the source returns to zero, the charge that flows back lies between 0 and $CV_p$, because any further reversal consumes part of the stored charge. Since $V_p<V$, stopping the pulse at the reading $Q_{1/2}$ leaves $D$ short of $1/2$ by at most $sCV=0.0011$ to first order in the small errors. This is less than $\sigma_{D,Q}$.

\textbf{By time.} At 3.0 kV the fitted current is 0.692 mA, and
\begin{equation}
t_{1/2}=\frac{Q_{1/2}}{I}=109\ \text{ms},
\end{equation}
of which $t_R=100$ ms and $t_k=9.22$ ms. The transient delay $t_0+\tau$ is 0.079 ms, less than one percent of $t_{1/2}$. The reversal is circuit-limited in the sense that $t_R$ exceeds both $t_k$ and the transient delay.

A timed pulse delivers the true charge $It$, so $D=s(1+\epsilon)It$. Its error contains three parts:
\begin{equation}
\left(\frac{\sigma_{D,t}}{D}\right)^2=
\left(\frac{\sigma_s}{s}\right)^2+u_Q^2+
\frac{\sigma_I^2}{I^2}\left[\frac1n+\frac{(V-\bar V)^2}{S}\right].
\label{eq:timed}
\end{equation}
At $D=1/2$ this gives $\sigma_{D,t}=0.0061$, larger than $\sigma_{D,Q}$.

The two modes differ further when the next plate has another threshold. At fixed time, voltage and resistances, $D\propto V-V_c$, hence
\begin{equation}
\frac{\partial\ln D}{\partial\ln V_c}=-\frac{V_c}{V-V_c}.
\label{eq:drift}
\end{equation}
To first order, a threshold one percent higher lowers $D$ by 3.2 percent of its value at 3.0 kV, and by 7.2 percent at 2.6 kV. The net charge $2P_sAD$ does not contain $V_c$, so charge control removes this sensitivity.

\textbf{Check on a reading not used in the fits.} A plateau of 128 ms at 2.9 kV gave $D=0.50\pm0.01$. The inferred parameters predict $D=0.503$. The difference is smaller than the combined standard error of prediction and reading.

\subsection*{When the kinetics become visible}

The intrinsic share of the plateau time follows from \eqref{eq:time}:
\begin{equation}
\frac{t_k}{t_D}=\frac{R_k}{R+R_k}.
\end{equation}
Kinetics can thus be detected while they are faster than the circuit, provided that $R_k$ exceeds its error by a chosen factor. They dominate the plateau time when $R<R_k$, which for this plate means a series resistance below 0.0873 M$\Omega$. As $R\to0$ at fixed $C$, both $t_0$ and $\tau$ vanish and the switching time tends to $t_k$.